# Setting the sulfur chemical potential for MoS2 edge terminations: verification in Python

```python
# Stable terminations of the zigzag Mo edge of monolayer MoS2.
# Result under test: the edge energy of termination t is
#   gamma_t(mu) = beta_t - rho_t * mu,   rho_t = (s_t - 2/3) / a,
# and the stable terminations are the lower envelope of these lines.
#   mu     sulfur chemical potential per atom, zero = half an S2 molecule
#          in its ground level (eV)
#   s_t    sulfur atoms added outside the last Mo row, per edge repeat a
#   rho_t  excess sulfur (N_S - 2 N_Mo) per edge length (1/nm)
#   beta_t edge energy at mu = 0 (eV/nm)
# Edge energies are round model parameters, not computed or measured data.
from collections import Counter
from fractions import Fraction
import random
import numpy as np
import scipy.constants as sc
from scipy.optimize import brentq
from scipy.spatial import ConvexHull

EV = sc.e
KB = sc.k / sc.e                       # eV/K


def lower_envelope(excess, intercept):
    """Indices of the stable lines, in order of rising mu, and boundaries."""
    order = sorted(range(len(excess)), key=lambda i: (excess[i], intercept[i]))
    stack, bounds = [], []
    for k in order:
        if stack and excess[k] == excess[stack[-1]]:
            continue                   # same slope, not lower: never stable
        while stack:
            top = stack[-1]
            cross = (intercept[k] - intercept[top]) / (excess[k] - excess[top])
            if bounds and cross <= bounds[-1]:
                stack.pop()
                bounds.pop()
            else:
                break
        if stack:
            bounds.append(cross)
        stack.append(k)
    return stack, bounds


def brute_envelope(excess, intercept):
    """Exact minimum on every interval between pairwise crossings."""
    m = len(excess)
    pts = sorted({(intercept[j] - intercept[i]) / (excess[j] - excess[i])
                  for i in range(m) for j in range(i) if excess[i] != excess[j]})
    if pts:
        probes = ([pts[0] - 1] + [(u + v) / 2 for u, v in zip(pts, pts[1:])]
                  + [pts[-1] + 1])
    else:
        probes = [Fraction(0)]
    winners, bounds = [], []
    for n, x in enumerate(probes):
        best = min(range(m), key=lambda i: (intercept[i] - excess[i] * x, i))
        if not winners:
            winners.append(best)
        elif best != winners[-1]:
            winners.append(best)
            bounds.append(pts[n - 1])
    return winners, bounds


# ---- test: stack algorithm against exact brute force on random lines
rng = random.Random(7)
trials = 200
for _ in range(trials):
    ex = [Fraction(rng.randint(-5, 5)) for _ in range(8)]
    ic = [Fraction(rng.randint(-12, 12)) for _ in range(8)]
    assert lower_envelope(ex, ic) == brute_envelope(ex, ic)

# ---- model parameters
a = 0.32                                                   # nm
names = ["0%", "25%", "50%", "50% alt", "75%", "100%"]
patterns = [(0, 0), (1, 0), (1, 1), (1, 1), (2, 1), (2, 2)]  # S on two sites
energy_per_repeat = np.array([2.4, 1.6, 0.5, 0.7, 0.0, -0.4])  # eV at mu = 0
multiplicity = np.array([1, 2, 1, 1, 2, 1])    # arrangements in a cell 2a
mu_low, mu_high = -2.1, -0.7                   # static limits: Mo metal / bulk sulfur, eV
# At 1000 K sulfur condenses near 4000 Torr of S2, at mu of about -1.15 eV, so
# the static 75% and 100% fields lie beyond the sulfur limit at that temperature.
added = np.array([sum(p) / 2 for p in patterns])
rho = (added - 2 / 3) / a
beta = energy_per_repeat / a


# ---- explicit triangular flakes with three equivalent Mo edges
def flake(n, pattern):
    """Mo count, S count and S neighbours of each Mo; n Mo atoms per side."""
    mo = [(i, j) for i in range(n) for j in range(n - i)]
    columns = {m: [(m[0], m[1]), (m[0] - 1, m[1]), (m[0], m[1] - 1)] for m in mo}
    touch = Counter(c for m in mo for c in columns[m])
    assert set(touch.values()) == {1, 3}
    load = {c: 2 if k == 3 else pattern[(c[0] if c[0] >= 0 else c[1]) % 2]
            for c, k in touch.items()}
    return len(mo), sum(load.values()), [sum(load[c] for c in columns[m]) for m in mo]


def toy_grand_potential(data, mu_s, mo_offset=0.0):
    """Grand potential for a toy energy -4 sqrt(S neighbours) per Mo, in eV."""
    n_mo, n_s, neighbours = data
    mu_mo = -4 * np.sqrt(6) - 2 * mu_s + mo_offset
    return -4 * np.sqrt(neighbours).sum() - n_mo * mu_mo - n_s * mu_s


counted = []
for t, pattern in enumerate(patterns):
    trio = [flake(n, pattern) for n in (10, 20, 30)]
    surplus = [d[1] - 2 * d[0] for d in trio]
    per_repeat = Fraction(surplus[1] - surplus[0], 3 * 10)
    counted.append(per_repeat)
    assert abs(float(per_repeat) / a - rho[t]) < 1e-12
    line = []
    for mu_s in (-2.0, -0.5):
        om = [toy_grand_potential(d, mu_s) for d in trio]
        assert abs(om[2] - 2 * om[1] + om[0]) < 1e-8      # no area term
        line.append((om[1] - om[0]) / (3 * 10 * a))
    assert abs((line[1] - line[0]) / 1.5 + rho[t]) < 1e-9
    off = [toy_grand_potential(d, -1.0, 0.1) for d in trio]
    assert abs(off[2] - 2 * off[1] + off[0]) > 1.0  # out of equilibrium: area term


# ---- the diagram
def gamma(mu, b=beta):
    return b - rho * mu


stable, bounds = lower_envelope(rho, beta)
grid = np.linspace(-2.6, -0.2, 4801) + 1.3e-5
field = np.array(stable)[np.searchsorted(bounds, grid)]
assert np.array_equal(field, [int(np.argmin(gamma(x))) for x in grid])
assert np.all(np.diff(rho[field]) >= 0)
assert all(mu_low < x < mu_high for x in bounds)
assert min(gamma(x).min() for x in np.linspace(mu_low, mu_high, 200)) > 0

# convex-hull dual: vertices are stable terminations, side slopes are boundaries
hull = ConvexHull(np.column_stack([rho, beta]))
lower = hull.equations[:, 1] < -1e-9
assert set(hull.simplices[lower].ravel()) == set(stable)
side_slopes = -hull.equations[lower, 0] / hull.equations[lower, 1]
assert np.allclose(np.sort(side_slopes), bounds, atol=1e-9)

# distance from stability of the absent terminations
gap = {t: min(gamma(x)[t] - gamma(x).min() for x in bounds)
       for t in range(len(names)) if t not in stable}
for t, g in gap.items():
    for factor, present in ((0.99, False), (1.01, True)):
        trial = beta.copy()
        trial[t] -= factor * g
        assert (t in lower_envelope(rho, trial)[0]) == present

# rise in energy that removes the 75% field
i75 = names.index("75%")
keep = [t for t in range(len(names)) if t != i75]
_, rest_bounds = lower_envelope(rho[keep], beta[keep])
margin75 = max(gamma(x)[keep].min() - gamma(x)[i75] for x in rest_bounds)
for factor, present in ((0.99, True), (1.01, False)):
    trial = beta.copy()
    trial[i75] += factor * margin75
    assert (i75 in lower_envelope(rho, trial)[0]) == present

# ---- sulfur vapour: S2 as ideal gas, rough molecular constants
mass_number, bond_nm, quantum = 32, 0.19, 0.09    # u, nm, eV
mass = 2 * mass_number * sc.atomic_mass
inertia = mass_number / 2 * sc.atomic_mass * (bond_nm * 1e-9) ** 2
rot_const = sc.hbar ** 2 / (2 * inertia) / EV      # eV


def mu_gas(T, torr):
    """Sulfur chemical potential per atom (eV) from the closed formula."""
    kt = sc.k * T
    z = (2 * np.pi * mass * kt / sc.h ** 2) ** 1.5 * kt / (torr * sc.torr)
    z *= 3 * KB * T / (2 * rot_const) / (1 - np.exp(-quantum / (KB * T)))
    return -0.5 * KB * T * np.log(z)


def mu_gas_levels(T, torr):
    """The same from explicit sums over box, rotational and vibrational levels."""
    kt, box = sc.k * T, 1e-7
    n = np.arange(1, 200001, dtype=float)
    trans = np.exp(-n ** 2 * sc.h ** 2 / (8 * mass * box ** 2 * kt)).sum() / box
    odd = np.arange(1, 2001, 2, dtype=float)  # levels allowed for spinless nuclei
    rot = ((2 * odd + 1) * np.exp(-rot_const * odd * (odd + 1) / (KB * T))).sum()
    vib = np.exp(-quantum * np.arange(400) / (KB * T)).sum()
    return -0.5 * KB * T * np.log(trans ** 3 * kt / (torr * sc.torr) * 3 * rot * vib)


T, torr = 1000.0, 1.0
kT = KB * T
mu_grow = mu_gas(T, torr)
level_shift = abs(mu_grow - mu_gas_levels(T, torr))
assert level_shift < 5e-5              # finite box and discrete rotation
p_bounds = [torr * np.exp(2 * (x - mu_grow) / kT) for x in bounds]
for x, p in zip(bounds, p_bounds):
    assert abs(mu_gas_levels(T, p) - x) < 5e-5
T_bounds = [brentq(lambda y: mu_gas(y, torr) - x, 300, 2500) for x in bounds[:2]]
for x, y in zip(bounds, T_bounds):
    assert abs(mu_gas_levels(y, torr) - x) < 5e-5
winner = stable[int(np.searchsorted(bounds, mu_grow))]
g_grow = gamma(mu_grow)
assert winner == int(np.argmin(g_grow))
second = int(np.argsort(g_grow)[1])

# ---- neglected effect 1: vibrations of added sulfur, three equal modes
mode = 0.04                                        # eV, rough
f_vib = 3 * (mode / 2 + kT * np.log(1 - np.exp(-mode / kT)))
levels = mode * (np.arange(3000) + 0.5)
assert abs(f_vib + 3 * kT * np.log(np.exp(-levels / kT).sum())) < 1e-9
beta_vib = beta + added * f_vib / a
stable_vib, bounds_vib = lower_envelope(rho, beta_vib)
assert stable_vib == stable
assert np.allclose(np.array(bounds_vib) - bounds, f_vib, atol=1e-9)
winner_vib = stable_vib[int(np.searchsorted(bounds_vib, mu_grow))]


# ---- neglected effect 2: thermal mixing in independent cells of length 2a
def mixture(mu, b, temp):
    """Cell fractions and free energy per length (eV/nm)."""
    g = gamma(mu, b)
    w = multiplicity * np.exp(-2 * a * (g - g.min()) / (KB * temp))
    return w / w.sum(), g.min() - KB * temp * np.log(w.sum()) / (2 * a)


frac, free = mixture(mu_grow, beta, T)
frac_vib, _ = mixture(mu_grow, beta_vib, T)
step = 1e-4
slope = (mixture(mu_grow + step, beta, T)[1]
         - mixture(mu_grow - step, beta, T)[1]) / (2 * step)
assert abs(slope + frac @ rho) < 1e-5
assert abs(mixture(mu_grow, beta, 20.0)[1] - g_grow.min()) < 1e-6

# ---- printed numbers
print(f"edge repeat a = {a:.2f} nm; random envelope trials = {trials}")
print("termination: S added per a, excess per a, energy per a at mu=0 (eV),")
print("  rho (1/nm), beta (eV/nm)")
for t, name in enumerate(names):
    print(f"  {name}: {added[t]:.1f}, {counted[t]}, {energy_per_repeat[t]:.1f},"
          f" {rho[t]:.3f}, {beta[t]:.3f}")
print(f"static window of mu: {mu_low:.1f} to {mu_high:.1f} eV")
print("stable order with rising mu:", ", ".join(names[t] for t in stable))
for i, x in enumerate(bounds):
    pair = f"{names[stable[i]]} to {names[stable[i + 1]]}"
    print(f"boundary {pair}: mu = {x:.3f} eV, gamma = {gamma(x).min():.3f} eV/nm,")
    print(f"  formal S2 pressure, condensation ignored, at {T:.0f} K = {p_bounds[i]:.2e} Torr")
for i, y in enumerate(T_bounds):
    print(f"temperature of boundary {i + 1} at {torr:.0f} Torr S2 = {y:.0f} K")
for t, g in gap.items():
    print(f"{names[t]}: smallest height above envelope = {g:.3f} eV/nm")
print(f"energy rise that removes the 75% field = {margin75:.3f} eV/nm")
print(f"S2 inputs: atom {mass_number} u, bond {bond_nm:.2f} nm,"
      f" vibration {quantum:.2f} eV")
print(f"S2 rotational constant = {rot_const * 1e3:.4f} meV")
print(f"growth point: T = {T:.0f} K, p = {torr:.0f} Torr, kT = {kT:.4f} eV")
print(f"mu at growth point = {mu_grow:.3f} eV")
print(f"closed formula minus level sum, size = {level_shift:.1e} eV")
print(f"stable at growth point: {names[winner]},"
      f" gamma = {g_grow[winner]:.3f} eV/nm")
print(f"  the same in SI = {g_grow[winner] * EV / 1e-9:.3e} J/m")
print(f"next lowest: {names[second]}, higher by"
      f" {g_grow[second] - g_grow[winner]:.3f} eV/nm")
print(f"vibration of added S: mode {mode:.2f} eV, F_vib = {f_vib:.3f} eV per atom")
print("boundaries with vibration (eV):", ", ".join(f"{x:.3f}" for x in bounds_vib))
print(f"boundary pressures change by a factor {np.exp(2 * f_vib / kT):.2e}")
print(f"stable at growth point with vibration: {names[winner_vib]}")
print("cell fractions at growth point, static / with vibration (percent):")
for t, name in enumerate(names):
    print(f"  {name}: {100 * frac[t]:.2f} / {100 * frac_vib[t]:.2f}")
print(f"mean added S per a: static {frac @ added:.3f},"
      f" with vibration {frac_vib @ added:.3f}")
print("all tests passed")
```

Output:

```
edge repeat a = 0.32 nm; random envelope trials = 200
termination: S added per a, excess per a, energy per a at mu=0 (eV),
  rho (1/nm), beta (eV/nm)
  0%: 0.0, -2/3, 2.4, -2.083, 7.500
  25%: 0.5, -1/6, 1.6, -0.521, 5.000
  50%: 1.0, 1/3, 0.5, 1.042, 1.562
  50% alt: 1.0, 1/3, 0.7, 1.042, 2.188
  75%: 1.5, 5/6, 0.0, 2.604, 0.000
  100%: 2.0, 4/3, -0.4, 4.167, -1.250
static window of mu: -2.1 to -0.7 eV
stable order with rising mu: 0%, 50%, 75%, 100%
boundary 0% to 50%: mu = -1.900 eV, gamma = 3.542 eV/nm,
  formal S2 pressure, condensation ignored, at 1000 K = 1.23e-04 Torr
boundary 50% to 75%: mu = -1.000 eV, gamma = 2.604 eV/nm,
  formal S2 pressure, condensation ignored, at 1000 K = 1.45e+05 Torr
boundary 75% to 100%: mu = -0.800 eV, gamma = 2.083 eV/nm,
  formal S2 pressure, condensation ignored, at 1000 K = 1.50e+07 Torr
temperature of boundary 1 at 1 Torr S2 = 1227 K
temperature of boundary 2 at 1 Torr S2 = 691 K
25%: smallest height above envelope = 0.469 eV/nm
50% alt: smallest height above envelope = 0.625 eV/nm
energy rise that removes the 75% field = 0.156 eV/nm
S2 inputs: atom 32 u, bond 0.19 nm, vibration 0.09 eV
S2 rotational constant = 0.0362 meV
growth point: T = 1000 K, p = 1 Torr, kT = 0.0862 eV
mu at growth point = -1.512 eV
closed formula minus level sum, size = 1.6e-06 eV
stable at growth point: 50%, gamma = 3.137 eV/nm
  the same in SI = 5.027e-10 J/m
next lowest: 50% alt, higher by 0.625 eV/nm
vibration of added S: mode 0.04 eV, F_vib = -0.196 eV per atom
boundaries with vibration (eV): -2.096, -1.196, -0.996
boundary pressures change by a factor 1.06e-02
stable at growth point with vibration: 50%
cell fractions at growth point, static / with vibration (percent):
  0%: 0.01 / 0.00
  25%: 0.07 / 0.01
  50%: 98.45 / 94.25
  50% alt: 0.95 / 0.91
  75%: 0.52 / 4.83
  100%: 0.00 / 0.01
mean added S per a: static 1.002, with vibration 1.024
all tests passed
```
